\section*{Why a parabolic quantum well absorbs at its bare frequency}

\section*{Question}

Electrons in a parabolic quantum well repel one another, flatten the well and change its subband spacing. Why does a uniform field polarised along the confinement direction nevertheless find them absorbing at the frequency of the empty parabola, whatever their density and interaction?

\section*{The mechanism: two sums that close}

A uniform field pushes every electron with the same force, so it acts on the sum of their coordinates. The motion of this sum is governed by the total force. Mutual repulsion drops out of the total, because the force of electron $i$ on $j$ is opposite to that of $j$ on $i$. What remains is the force of the well. In a parabola that force is linear in position, so its sum over the electrons depends on the sum of their positions and on no other detail of their arrangement. The centre of mass therefore obeys the equation of a single electron in the empty well.

Both properties are needed. Without pairwise cancellation the interaction would enter directly. Without linearity the total force would depend on how the electrons are spread out, and the interaction would enter through their density.

\section*{From the mechanism to the formula}

Let $N$ electrons of charge $-e$ have the same constant mass $m$. The applied field is $F(t)$ along $z$, uniform over the well. The Hamiltonian is $H=H_0+eF(t)\sum_i z_i$ with
\begin{equation}
H_0=\sum_i\left[\frac{\mathbf p_i^2}{2m}+\frac{m\omega_0^2z_i^2}{2}+W(x_i,y_i)\right]+\sum_{i<j}u(\mathbf r_i-\mathbf r_j).
\end{equation}
Here $W$ is any in-plane potential and $u$ any interaction that depends on separations. The frequency $\omega_0$ is defined by the curvature of the grown-in potential; this is the meaning of ``bare''. Remote donor sheets add at most a uniform field between them. That shifts the minimum of the parabola and leaves its curvature alone.

Define $Z=N^{-1}\sum_i z_i$ and $P=\sum_i p_{zi}$, so that $[Z,P]=i\hbar$. For each pair,
\begin{equation}
[p_{zi}+p_{zj},u(\mathbf r_i-\mathbf r_j)]
=-i\hbar\left(\frac{\partial u}{\partial z_i}+\frac{\partial u}{\partial z_j}\right)=0,
\end{equation}
because the two derivatives of a function of $z_i-z_j$ are opposite. The Heisenberg equations are then
\begin{equation}
\dot Z=\frac{P}{Nm},\qquad \dot P=-Nm\omega_0^2Z-NeF .
\end{equation}
Differentiating the first and inserting the second gives
\begin{equation}
\ddot Z+\omega_0^2Z=-\frac{e}{m}F(t). \label{eq:cm}
\end{equation}
This is an operator equation, with no mean-field or weak-field approximation. Both $N$ and $u$ have disappeared from it.

\subsection*{Why there is one absorption line}

The average of Eq.~(\ref{eq:cm}) already places the resonance at $\omega_0$. Matrix elements show in addition which transitions are allowed from each state. With $F=0$, the equations for $Z$ and $P$ are equivalent to
\begin{equation}
[H_0,Z]=-\frac{i\hbar P}{Nm},\qquad [H_0,P]=i\hbar Nm\omega_0^2Z .
\end{equation}
Take the combination
\begin{equation}
A^\dagger=\sqrt{\frac{Nm\omega_0}{2\hbar}}\left(Z-\frac{iP}{Nm\omega_0}\right).
\end{equation}
The commutator of $H_0$ with the bracket is $-i\hbar P/(Nm)+\hbar\omega_0Z$, which is $\hbar\omega_0$ times the bracket. Hence $[H_0,A^\dagger]=\hbar\omega_0A^\dagger$, and $[Z,P]=i\hbar$ gives $[A,A^\dagger]=1$. Between eigenstates $j$ and $k$ of $H_0$,
\begin{equation}
(E_k-E_j-\hbar\omega_0)\langle k|A^\dagger|j\rangle=0 .
\end{equation}
So $A^\dagger$ connects states whose energies differ by $+\hbar\omega_0$, and $A$ those that differ by $-\hbar\omega_0$. The dipole coordinate is
\begin{equation}
\sum_i z_i=NZ=N\sqrt{\frac{\hbar}{2Nm\omega_0}}\,(A+A^\dagger),
\end{equation}
and it has no other matrix elements. The starting state $j$ may be the ground state, an excited state or a member of a thermal mixture.

The strength follows too. Counting emission as negative, the net oscillator strength from state $j$ is
\begin{align}
\sum_k\frac{2m(E_k-E_j)}{\hbar^2}\Big|\langle k|\sum_i z_i|j\rangle\Big|^2
&=\frac{2m}{\hbar^2}\,\frac{N\hbar}{2m\omega_0}\,\hbar\omega_0\,
\langle AA^\dagger-A^\dagger A\rangle\nonumber\\
&=N .
\end{align}
Density scales the height of the line and leaves its position alone.

\subsection*{A strong pulse}

The result is not confined to weak fields. From the equations for $Z$ and $P$,
\begin{equation}
\dot A=-i\omega_0A-ie\sqrt{\frac{N}{2\hbar m\omega_0}}\,F(t).
\end{equation}
For a pulse that begins after $t=0$ and has ended by $t=T$, the solution is $A(T)=e^{-i\omega_0T}[A(0)+\alpha]$ with
\begin{equation}
\alpha=-ie\sqrt{\frac{N}{2\hbar m\omega_0}}\int F(t)e^{i\omega_0t}\,dt .
\end{equation}
The rest of the energy is untouched. To see this, expand the squares to obtain
\begin{equation}
\sum_iz_i^2=NZ^2+\frac1N\sum_{i<j}(z_i-z_j)^2,
\end{equation}
and likewise $\sum_ip_{zi}^2=P^2/N+N^{-1}\sum_{i<j}(p_{zi}-p_{zj})^2$. Thus $H_0=\hbar\omega_0(A^\dagger A+\tfrac12)+H_{\rm rel}$, where $H_{\rm rel}$ contains differences and in-plane variables, and commutes with $Z$ and $P$. In a stationary state $\langle A\rangle=0$, since $A$ changes the energy. The absorbed energy is therefore
\begin{equation}
\Delta E=\hbar\omega_0|\alpha|^2=\frac{Ne^2}{2m}\left|\int F(t)e^{i\omega_0t}\,dt\right|^2 . \label{eq:pulse}
\end{equation}
The pulse delivers energy through its Fourier component at $\omega_0$, however strong it is, as long as the potential stays parabolic over the whole excursion.

\subsection*{Interacting electrons, counted explicitly}

Exact diagonalization in a finite orbital basis shows what changes and what does not. Take spin-polarised electrons on a line, with energies in $\hbar\omega_0$, lengths in $\sqrt{\hbar/m\omega_0}$ and repulsion $2/\sqrt{(z_i-z_j)^2+1}$. For one, two and three electrons the dipole line lies at 1.00000. The second excitation falls from 2.0000 for one electron to 1.8124 for two and 1.8109 for three. The interaction does reshape the spectrum, but it moves relative motion, which a uniform field does not reach.

A pulse makes the same point. Let the force on each of two electrons be $0.15\,e^{-t^2/32}\cos\omega t$. At $\omega=1$ the Fourier integral is $0.15\times4\sqrt{2\pi}/2=0.752$, apart from a negligible counter-rotating part. Equation~(\ref{eq:pulse}) with $N=2$ gives $0.752^2=0.565$, and direct propagation of the interacting pair also gives 0.565. Tuned to the level at 1.8124, the same pulse deposits $1.5\times10^{-5}$, which is the tail of its spectrum at $\omega_0$.

\section*{Why the subband spacing misleads}

In the Hartree (mean-field) picture an electron moves in $V+V_H$, where $V=m\omega_0^2z^2/2$ and $V_H$ is the electrostatic energy due to the electron density $n(z)$. Poisson's equation for negative charges in a medium of permittivity $\varepsilon$ reads $V_H''=-e^2n/\varepsilon$. The total potential is flat where $V_H''=-m\omega_0^2$, that is, where
\begin{equation}
n=n_0=\frac{\varepsilon m\omega_0^2}{e^2}. \label{eq:n0}
\end{equation}
A sheet density $n_s$ then fills a layer of width about $n_s/n_0$. More electrons make a wider flat region, and the subbands draw together.

That spacing describes an electron moving while $V_H$ stands still. Under a uniform field all electrons move, and $V_H$ moves with them. Displace the uniform layer rigidly by $Z$. The force on an electron inside it is
\begin{equation}
-m\omega_0^2z+\frac{e^2n_0}{\varepsilon}(z-Z)=-m\omega_0^2Z .
\end{equation}
The static layer has no internal force, yet the displaced layer feels the full bare restoring force, equal at every point. This is the depolarisation effect: the moving charge returns the stiffness that the resting charge had removed.

The cancellation does not need a uniform layer. In time-dependent Hartree theory try an orbital carried along by the motion,
\begin{equation}
\psi(z,t)=e^{i[m\dot Z(z-Z)+\theta(t)]/\hbar}\,\chi(z-Z,t),
\end{equation}
where $Z(t)$ is now a number. Its density is displaced by $Z$, so the Hartree potential is $V_H(z-Z)$. Put $z'=z-Z$ and expand $V(z'+Z)$. The velocity terms $-i\hbar\dot Z\,\partial\chi/\partial z'$ on the two sides of the Schr\"odinger equation cancel, leaving
\begin{equation}
i\hbar\dot\chi=\left[\frac{p^2}{2m}+V(z')+V_H(z')+(m\ddot Z+m\omega_0^2Z+eF)z'+c(t)\right]\chi ,
\end{equation}
with $c=\dot\theta-\tfrac12m\dot Z^2+\tfrac12m\omega_0^2Z^2+eFZ$. Choose $\theta$ so that $c=0$, and let $Z$ obey Eq.~(\ref{eq:cm}). The linear term vanishes, and $\chi$ remains the original stationary orbital. Every subband, occupied to any degree, is carried rigidly at $\omega_0$. Using the static self-consistent potential without its motion breaks this balance.

\section*{Numbers for a graded well}

Take mass $0.07\,m_e$, relative permittivity 13, $\hbar\omega_0=10$ meV (2.418 THz) and depth 200 meV. The parabola reaches that depth at $a=66.0$ nm from the centre. Equation~(\ref{eq:n0}) gives $n_0=6.60\times10^{16}$ cm$^{-3}$, so $3\times10^{11}$ cm$^{-2}$ fills
\begin{equation}
\frac{3\times10^{11}}{6.60\times10^{16}}\ \text{cm}=45.5\ \text{nm}.
\end{equation}
The table compares, for the ideal parabola, the lowest subband gap, the strongest line with $V_H$ held still, and the line with $V_H$ free to move. Exchange and correlation are left out here; the theorem itself includes them.

\begin{center}
\begin{tabular}{ccccc}
$n_s$ ($10^{11}$ cm$^{-2}$) & $T$ (K) & gap (meV) & $V_H$ still & $V_H$ moving\\
1 & 10 & 7.13 & 7.13 & 10.00\\
3 & 10 & 3.48 & 4.52 & 10.00\\
5 & 10 & 1.90 & 3.29 & 10.00\\
1 & 300 & 8.45 & 8.66 & 10.00\\
3 & 300 & 5.90 & 6.56 & 10.00\\
5 & 300 & 4.05 & 5.25 & 10.00
\end{tabular}
\end{center}

At the highest density and 10 K the gap is under a fifth of $\hbar\omega_0$, and the mean density in the core is $0.98\,n_0$, close to the flat-potential value. With one occupied subband, at $10^{11}$ cm$^{-2}$, depolarisation raises the squared line energy from $7.13^2=50.8$ to 100 meV$^2$. With three occupied subbands, at $5\times10^{11}$ cm$^{-2}$, the strongest line with $V_H$ still holds under half of the strength; its squared energy is $3.29^2=10.8$ meV$^2$, against 100 meV$^2$ for the single line with $V_H$ moving. Heating changes the occupations and the gaps, but not the last column. At 300 K the strongest line with $V_H$ still is only one of many, since many subbands hold electrons; with $V_H$ moving they merge into one.

\section*{Where the result fails}

\subsection*{A potential that is not parabolic}

For a general $V(z)$ the lines can spread, but their mean square is still fixed. From the ground state, let line $k$ have frequency $\Omega_k$ and strength per electron $f_k=(2m\Omega_k/\hbar N)|\langle k|\sum_iz_i|0\rangle|^2$, with $\sum_kf_k=1$. Since $[\sum_iz_i,H_0]=i\hbar P/m$, we have $|P_{k0}|=m\Omega_k|\langle k|\sum_iz_i|0\rangle|$. Therefore
\begin{equation}
\sum_kf_k\Omega_k^2=\frac{2}{\hbar Nm}\sum_k\Omega_k|P_{k0}|^2 .
\end{equation}
Expanding the double commutator gives $\langle[P,[H_0,P]]\rangle=2\hbar\sum_k\Omega_k|P_{k0}|^2$. The interaction commutes with $P$, so the same double commutator equals $\hbar^2\langle\sum_iV''(z_i)\rangle$. Thus
\begin{equation}
\sum_kf_k\Omega_k^2=\frac{1}{Nm}\Big\langle\sum_iV''(z_i)\Big\rangle . \label{eq:sum}
\end{equation}
Interactions now matter through the density, which samples a varying curvature. For a parabola the curvature is constant, and this route closes.

Suppose the grading makes the potential 5\% too high at the edge: $V=\tfrac12m\omega_0^2z^2(1+0.05z^2/a^2)$. Then $V''=m\omega_0^2(1+0.3z^2/a^2)$. For $5\times10^{11}$ cm$^{-2}$ the uniform layer is 75.8 nm wide, with mean $z^2=75.8^2/12=479$ nm$^2$. Equation~(\ref{eq:sum}) predicts a rise of about $\tfrac12\times0.3\times479/66.0^2=1.6\%$. The Hartree response at 10 K gives 10.17 meV at this density and 10.03 meV at $10^{11}$ cm$^{-2}$: the line has begun to depend on density.

\subsection*{Masses that differ}

With unequal masses $\sum_i\dot z_i=\sum_ip_{zi}/m_i$ is no longer proportional to $P$, and the equations do not close. Two particles of mass ratio 4.5 in wells of equal stiffness show it. Uncoupled, they absorb at 0.471 and 1.000 in units of the lighter one's frequency. A repulsive coupling $-0.15(z_1-z_2)^2$, in units of that stiffness, moves the lines to 0.348 and 0.857. The theorem therefore does not cover a silicon or germanium well in which occupied valleys have different masses along $z$.

A nonparabolic band has a similar effect, because the mass depends on energy. Let $\epsilon(1+\epsilon/E_g)=q$, with $q=p^2/2m=q_z+q_\parallel$ and $E_g$ the band gap. To leading order $\epsilon=q-q^2/E_g$, and
\begin{equation}
m\frac{\partial^2\epsilon}{\partial p_z^2}=1-\frac{6q_z+2q_\parallel}{E_g}.
\end{equation}
In a parabolic well the squared frequency scales with the mean inverse mass, so as an estimate of the line centre
\begin{equation}
\frac{\delta\omega}{\omega_0}\simeq-\frac{3\langle q_z\rangle+\langle q_\parallel\rangle}{E_g}.
\end{equation}
For $3\times10^{11}$ cm$^{-2}$ and $E_g=1500$ meV this gives $-(3\times1.72+3.01)/1500=-0.54\%$ at 10 K. At 300 K the kinetic energies are 13.17 and 26.18 meV, and the shift is about $-4\%$; the leading-order formula itself gives $-4.4\%$, but higher orders are no longer negligible there.

\section*{Beside a real well}

The parameters are rough values in the regime of wide GaAs/AlGaAs wells, where the alloy content is graded to shape the parabola. Unless another density is stated, the figures in this section are for $3\times10^{11}$ cm$^{-2}$. The grading also changes the mass. A mass 35\% larger at the edge, rising in proportion to the potential, shifts the line by $-1.3\%$ at 10 K and $-5.0\%$ at 300 K. The lattice screens part of the repulsion, and it responds slightly more strongly to a motion below its own resonance than to a charge at rest. This weakens the force that the moving charge returns: with a fast permittivity of 11 and a longitudinal phonon at 36 meV, the shift at 10 K is $-0.6\%$. If these small shifts add, the cold line lies about 2.5\%, or 0.25 meV, below the ideal 10 meV. That exceeds the width of 0.17 meV implied by a mobility of $10^5$ cm$^2$/Vs, if the in-plane scattering time also governs motion along $z$. The combined shift grows with density, from about 1.5\% at $10^{11}$ cm$^{-2}$, which is below that width, to about 3.7\% at $5\times10^{11}$ cm$^{-2}$, mainly because a wider layer samples more of the mass grading. Even the cold line of a real well thus depends on density at the level of a few per cent.

Finite barriers, with donors 10 nm beyond the edge, leave the line at 10.00 meV at 10 K. At $5\times10^{11}$ cm$^{-2}$ this well is nearly full: the barrier left at the donor plane is only a few meV, and about 2\% of the electrons and of the strength are already lost from the parabola and its line. At 300 K some 6\% of the electrons lie outside the parabola. The strongest line is then at 9.90 meV and holds just 55\% of the strength. These warm figures depend on the computational region: for widths from 220 to 400 nm the fraction outside runs from 4 to 9\%, the line from 9.88 to 9.94 meV and its share from about 60 to 45\%. They show the scale of the failure, not a prediction. Room-temperature mobility is also far below $10^5$ cm$^2$/Vs, so the line is much broader. The ideal result is a good guide to the cold well and a poor one to the warm well.

The drive has a limit as well. The 45.5 nm layer has $66.0-22.7=43.3$ nm of clearance on each side. A static field displaces it by $eF/(m\omega_0^2)$ and brings it to the edge at 0.040 MV/cm. With linear damping, resonance multiplies the displacement by $\omega_0\tau=60.5$, where $\tau$ is the scattering time, and would lower the limit to $6.6\times10^{-4}$ MV/cm. Both fields refer to the sharp edge of the classical layer; the tails of the real density meet the barrier sooner. The resonant value is only a formal scale, because a swing of 43.3 nm carries a kinetic energy of $200\,(43.3/66.0)^2=86$ meV per electron. This is well above the phonon energy of 36 meV, so phonon emission and nonparabolicity spoil the linear resonance before the layer reaches the edge. For a plane wave, uniformity of the field is a much safer assumption, since the layer is about $10^{-3}$ of the wavelength in the material. A grating coupler makes the field vary in the plane on the scale of its period, and the theorem does not cover that case. The numerical output lists the parameters and the main values used here. Its column ``occupied subbands'' counts those whose lowest energy lies below the chemical potential; at 300 K there are none, although many subbands hold electrons.

\section*{Computed values}
\begin{verbatim}
Few electrons, energies in hbar*w0, repulsion strength 2
N=1: line 1.00000, f 1.00000, 2nd excitation 2.0000
N=2: line 1.00000, f 1.00000, 2nd excitation 1.8124
N=3: line 1.00000, f 1.00000, 2nd excitation 1.8109
N=2, excited start: stray dipole weight 6.7e-08
N=3 with 0.05 z^4: rms line 1.3173 free, 1.3646 repelling
pulse at w0: uptake 0.56549, law 0.56549
pulse at 2nd excitation: uptake 1.5e-05, law 1.5e-05
mass ratio 4.5, free lines: [0.4714 1.    ]
mass ratio 4.5, repelling:  [0.3479 0.8571]
Well: mass 0.07 m_e, permittivity 13.0, hbar*w0 10.0 meV
depth 200.0 meV, half width 66.0 nm, frequency 2.418 THz
fill density n0 6.600e+16 cm^-3
sheet/1e11 cm^-2, T/K, gap01/meV, occupied subbands,
   line without depolarisation/meV, full line/meV, share
1   10   7.125   1    7.125   10.0000  1.00000
3   10   3.481   2    4.516   10.0000  1.00000
5   10   1.901   3    3.289   10.0000  1.00000
1  300   8.448   0    8.659   10.0000  1.00000
3  300   5.898   0    6.555   10.0000  1.00000
5  300   4.049   0    5.248   10.0000  1.00000
core density / n0 at 5e11 cm^-2, 10 K: 0.983
Neglected effects, sheet density 3e11 cm^-2 unless stated
finite barrier, donors 10 nm beyond edge, 10 K:
   line 10.000 meV, share 1.000, outside 1.7e-10
finite barrier, donors 10 nm beyond edge, 300 K:
   line 9.896 meV, share 0.552, outside 6.3e-02
grading 5% too high at edge, 1e11 cm^-2: 10.026 meV
grading 5% too high at edge, 5e11 cm^-2: 10.172 meV
band gap 1500 meV, mass rise at edge 35%
10 K: kinetic energy along z 1.72, in plane 3.01 meV
   nonparabolic shift -0.54 %, mass-grading shift -1.32 %
300 K: kinetic energy along z 13.17, in plane 26.18 meV
   nonparabolic shift -4.38 %, mass-grading shift -5.02 %
fast permittivity 11.0, LO phonon 36.0 meV: lattice-lag shift -0.60 %
mobility 1e+05 cm2/Vs: width 0.165 meV, w0*tau 60.5
classical layer width 45.5 nm, / wavelength 1.3e-03
field to reach edge: static 0.0397 MV/cm
   at resonance 6.57e-04 MV/cm
\end{verbatim}
